# Natural orbitals of helium, the shell law and correlation-consistent basis sets: a program that tests the result

```python
# Result under test: for the helium ground state, the energy cost of a natural orbital
# (n,l,m) is roughly proportional to n^-6 and depends only weakly on l, so the cost of a
# shell of n^2 orbitals is roughly proportional to n^-4, and the error of a basis holding
# all shells up to X is roughly proportional to X^-3.
# Symbols: Psi(r1,r2) normalized wave function; c = coefficient of an orbital pair in
# the natural expansion; cost = 2 c^2 <T>, the kinetic part of the energy loss when
# an orbital is omitted, dominant at large n; s=r1+r2, t=r1-r2, u=r12. Lengths in bohr, energies in hartree (E_h).
from functools import lru_cache
from math import factorial
import numpy as np
from mpmath import mp
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import lambertw
from pyscf import gto, scf, cc

EV = constants.physical_constants["Hartree energy in eV"][0]
Z = 2
mp.dps = 45

# ---------- variational Hylleraas function: sum x s^a t^b u^c exp(-alpha s) ----------
alpha, order = 2, 7
powers = [(a, b, c) for a in range(order + 1) for b in range(0, order + 1, 2)
          for c in range(order + 1) if a + b + c <= order]
size = len(powers)


@lru_cache(maxsize=None)
def moment(p, q, k):
    """Integral of s^p t^q u^k exp(-2 alpha s) over 0<t<u<s."""
    if min(p, q, k) < 0:      # occurs only with a vanishing prefactor
        return mp.mpf(0)
    total = p + q + k
    return (mp.mpf(factorial(total + 2)) / mp.mpf(2 * alpha) ** (total + 3)
            / ((q + 1) * (q + k + 2)))


kin, pot, ovl = mp.matrix(size), mp.matrix(size), mp.matrix(size)
for i, (a, b, c) in enumerate(powers):
    for j, (d, e, f) in enumerate(powers[:i + 1]):
        def J(p, q, k):
            return moment(a + d + p, b + e + q, c + f + k)

        def W(p, q, k):       # with volume weight u (s^2 - t^2)
            return J(p + 2, q, k + 1) - J(p, q + 2, k + 1)
        tij = (a * d * W(-2, 0, 0) - alpha * (a + d) * W(-1, 0, 0)
               + alpha**2 * W(0, 0, 0) + b * e * W(0, -2, 0) + c * f * W(0, 0, -2)
               + (a * f + d * c) * (J(0, 0, 1) - J(0, 2, -1))
               - alpha * (c + f) * (J(1, 0, 1) - J(1, 2, -1))
               + (b * f + e * c) * (J(2, 0, -1) - J(0, 0, 1)))
        vij = -4 * Z * J(1, 0, 1) + J(2, 0, 0) - J(0, 2, 0)
        kin[i, j] = kin[j, i] = tij
        pot[i, j] = pot[j, i] = vij
        ovl[i, j] = ovl[j, i] = W(0, 0, 0)

shift = mp.mpf("-2.95")       # below the ground state; inverse iteration
lu, perm = mp.LU_decomp(kin + pot - shift * ovl)
x = mp.matrix(size, 1)
x[0] = 1
for _ in range(14):
    x = mp.U_solve(lu, mp.L_solve(lu, ovl * x, perm))
    x = x / mp.norm(x)
norm = (x.T * ovl * x)[0]
T_mean = float((x.T * kin * x)[0] / norm)
V_mean = float((x.T * pot * x)[0] / norm)
energy = T_mean + V_mean
x = x / mp.sqrt(2 * mp.pi**2 * norm)
coef = [float(x[i]) for i in range(size)]
assert abs(2 * T_mean + V_mean) < 1e-4      # virial theorem


def u_coefficients(s, t):
    """Functions multiplying u^0, u^1, ... in Psi."""
    out = [np.zeros_like(s) for _ in range(order + 1)]
    for val, (a, b, c) in zip(coef, powers):
        out[c] += val * s**a * t**b
    return [g * np.exp(-alpha * s) for g in out]


# ---------- radial grid and natural orbitals from the kernel Psi(r,r') ----------
N, lmax, modes = 300, 10, 16
xg, wg = np.polynomial.legendre.leggauss(N)
r = (1 + xg) / (1 - xg)
drdx = 2 / (1 - xg)**2
w = wg * drdx
bary = (-1.0)**np.arange(N) * np.sqrt((1 - xg**2) * wg)
diff = xg[:, None] - xg[None, :] + np.eye(N)
D = bary[None, :] / bary[:, None] / diff
np.fill_diagonal(D, 0)
np.fill_diagonal(D, -D.sum(axis=1))
D = D / drdx[:, None]

small = np.minimum(r[:, None], r[None, :])
large = np.maximum(r[:, None], r[None, :])
ratio = small / large
v, wv = np.polynomial.legendre.leggauss(20)
u = large[..., None] + small[..., None] * v
cosine = ratio[..., None] * (1 - v**2) / 2 - v
parts = u_coefficients(r[:, None] + r[None, :], r[:, None] - r[None, :])
psi = np.zeros_like(u)
for g in reversed(parts):
    psi = psi * u + g[..., None]
psi *= wv * (1 + ratio[..., None] * v)
scale = 2 * np.pi * np.outer(r * np.sqrt(w), r * np.sqrt(w))

cnl, cost, proj, attr = {}, {}, {}, {}
norm_sum, other_positive = 0.0, 0.0
p_prev, p_now = np.zeros_like(u), np.ones_like(u)
for l in range(lmax + 1):
    kernel = scale * np.sum(psi * p_now, axis=2)
    val, vec = eigh((kernel + kernel.T) / 2)
    norm_sum += (2 * l + 1) * np.sum(val**2)
    coulomb = ratio**l / large
    if l == 0:
        c0, v0 = val[-1], vec[:, -1]
        du0 = D @ (v0 / np.sqrt(w))
        h0 = 0.5 * np.sum(w * du0**2) - Z * np.sum(v0**2 / r)
        e_ref = 2 * h0 + (v0**2) @ coulomb @ (v0**2)
    other_positive = max(other_positive, val[-2] if l == 0 else val[-1])
    for i in range(modes):
        n = i + (2 if l == 0 else l + 1)
        vk = vec[:, i]
        du = D @ (vk / np.sqrt(w))
        t = 0.5 * (np.sum(w * du**2) + l * (l + 1) * np.sum(vk**2 / r**2))
        exch = (v0 * vk) @ coulomb @ (v0 * vk) / (2 * l + 1)
        cnl[n, l] = val[i]
        cost[n, l] = 2 * val[i]**2 * t
        proj[n, l] = val[i] * exch / c0
        attr[n, l] = Z * np.sum(vk**2 / r) / t
    p_prev, p_now = p_now, ((2 * l + 1) * cosine * p_now - l * p_prev) / (l + 1)

e_sum = e_ref + sum((2 * l + 1) * val for (n, l), val in proj.items())
assert abs(norm_sum - 1) < 1e-4
assert abs(e_sum - energy) < 3e-4           # energy partition over natural orbitals
assert attr[8, 0] < attr[4, 0] and attr[8, 0] < 0.2

# ---------- cusp and semiclassical predictions ----------
on_diag = u_coefficients(2 * r, np.zeros(N))
psi_rr, slope_rr = on_diag[0], on_diag[1]
cusp = np.sum(w * r**2 * psi_rr * slope_rr) / np.sum(w * r**2 * psi_rr**2)
assert abs(cusp - 0.5) < 0.02
step_num = (abs(cnl[14, 0])**-0.25 - abs(cnl[8, 0])**-0.25) / 6
step_wkb = np.pi / np.sum(w * (4 * np.pi * np.abs(psi_rr))**0.25)
assert abs(step_num / step_wkb - 1) < 0.05
wave_num = (2 * lmax + 1) * sum(cost[n, lmax] for n in range(lmax + 1, lmax + 1 + modes))
wave_wkb = 6 * np.pi**2 * np.sum(w * r**5 * psi_rr**2) / (lmax + 0.5)**4
assert abs(wave_num / wave_wkb - 1) < 0.10

# ---------- l-dependence for an exponential Psi(r,r): kappa = lam exp(-y), y = b r ----
theta = (np.arange(2000) + 0.5) * np.pi / 2000


def orbit(lam, ell):
    """Radial action and mean of exp(-2y) for angular momentum ell."""
    y1 = -lambertw(-ell / lam, 0).real
    y2 = -lambertw(-ell / lam, -1).real
    half = np.log(y2 / y1) / 2
    y = np.exp(np.log(y1 * y2) / 2 + half * np.cos(theta))
    f = np.maximum(lam**2 * y**2 * np.exp(-2 * y) - ell**2, 1e-300)
    action = half * np.sum(np.sqrt(f) * np.sin(theta)) * np.pi / len(theta)
    weight = y**2 * np.exp(-2 * y) * np.sin(theta) / np.sqrt(f)
    return action, np.sum(weight * np.exp(-2 * y)) / np.sum(weight)


def model(frac):
    """lam/(b n) and energy prefactor at l/n = frac."""
    lam = brentq(lambda q: orbit(q, frac)[0] - np.pi * (1 - frac),
                 np.e * frac * (1 + 1e-9), 4.0)
    return lam, orbit(lam, frac)[1] / lam**6


low, high = np.pi**-6 / 3, np.exp(-8.0)
assert abs(model(0.002)[1] / low - 1) < 0.03
assert abs(model(0.995)[1] / high - 1) < 0.03
curve = np.array([model(f)[1] for f in np.linspace(0.01, 0.99, 50)]) / low
assert curve.max() / min(curve.min(), high / low) < 2

# ---------- shells ----------
shell = {n: sum((2 * l + 1) * cost[n, l] for l in range(n)) for n in range(2, 12)}
shell_p = {n: -sum((2 * l + 1) * proj[n, l] for l in range(n)) for n in range(2, 12)}


def exponent(table, n1, n2, offset=0.0):
    return -np.log(table[n2] / table[n1]) / np.log((n2 - offset) / (n1 - offset))


early, late = exponent(shell, 3, 5), exponent(shell, 8, 11)
late_shifted = exponent(shell, 8, 11, 0.5)
late_p = exponent(shell_p, 8, 11)
assert abs(late - 4) < 0.5 and abs(late - 4) < abs(early - 4)
assert abs(late_shifted - 4) < 0.4 and abs(late_p - 4) < 0.6
spread = [cost[10, l] for l in range(10)]
assert max(spread) / min(spread) < 2.5
assert cost[11, 5] > cost[11, 10]
s_exp = -np.log(cost[14, 0] / cost[8, 0]) / np.log(14 / 8)
assert abs(s_exp - 6) < 0.7
B = shell[11] * 10.5**4
tail = {X: sum(shell[n] for n in range(X + 1, 12)) + B / (3 * 11**3) for X in (2, 3, 4, 5)}

# ---------- independent orbital-basis calculations ----------
even = [[0, [0.08 * 2.3**k, 1.0]] for k in range(16)]
e_hf = scf.RHF(gto.M(atom="He", basis={"He": even}, verbose=0)).run(conv_tol=1e-11).e_tot
e_corr = energy - e_hf
found, error = {}, {}
for X, name in ((2, "cc-pvdz"), (3, "cc-pvtz"), (4, "cc-pvqz"), (5, "cc-pv5z")):
    mf = scf.RHF(gto.M(atom="He", basis=name, verbose=0)).run(conv_tol=1e-11)
    calc = cc.CCSD(mf)
    calc.conv_tol = 1e-9
    calc.kernel()
    found[X] = calc.e_corr
    error[X] = calc.e_corr - e_corr
    assert calc.e_tot > energy
basis_exp = exponent(error, 3, 5)
extrap = (125 * found[5] - 64 * found[4]) / 61 - e_corr
assert 2.5 < basis_exp < 4
assert abs(extrap) < 0.5 * error[5]
assert all(0.5 < tail[X] / error[X] < 2 for X in (3, 4, 5))

# ---------- output ----------
print(f"Hylleraas terms: {size}; energy = {energy:.7f} E_h")
print(f"Hartree-Fock energy = {e_hf:.6f} E_h")
print(f"correlation energy = {1e3*e_corr:.3f} mE_h = {e_corr*EV:.4f} eV")
print(f"energy rebuilt from natural orbitals, l<=10 = {e_sum:.5f} E_h")
print(f"cusp slope, weighted mean = {cusp:.4f} per bohr (exact 1/2)")
print(f"c(1s) = {c0:.5f}; c(2s) = {cnl[2,0]:.5f}; c(2p) = {cnl[2,1]:.5f}")
print(f"largest other positive coefficient of this trial function = {other_positive:.1e}")
print(f"attraction/kinetic ratio: 4s {attr[4,0]:.3f}, 8s {attr[8,0]:.3f}")
print(f"step of |c|^(-1/4) per n, s orbitals 8-14: {step_num:.4f}")
print(f"  semiclassical value: {step_wkb:.4f}")
print(f"l=10 partial-wave cost, first sixteen orbitals: {1e6*wave_num:.3f} microE_h")
print(f"  semiclassical value, all orbitals: {1e6*wave_wkb:.3f} microE_h")
print("exponential model: l/n, lambda/(b n), energy prefactor / (l<<n value)")
for frac in (0.1, 0.3, 0.5, 0.7, 0.9):
    lam, pref = model(frac)
    print(f"  {frac:.1f}  {lam:.4f}  {pref/low:.3f}")
print(f"  limit l=n: {np.e:.4f}  {high/low:.3f}; maximum {curve.max():.3f}")
print("cost per orbital of this trial function times n^6 in E_h, for l = 0,1,2,...")
for n in (3, 5, 7, 10):
    print(f"  n={n}: " + " ".join(f"{cost[n,l]*n**6:.3f}" for l in range(n)))
print(f"largest/smallest cost over l at n=10: {max(spread)/min(spread):.3f}")
print(f"exponent of s-orbital cost, n=8 to 14: {s_exp:.3f}")
print("shell n: kinetic omission cost, projected contribution size (mE_h)")
for n in range(2, 12):
    print(f"  {n:2d}  {1e3*shell[n]:.5f}  {1e3*shell_p[n]:.5f}")
print(f"shell exponent in n: {early:.3f} (3 to 5), {late:.3f} (8 to 11)")
print(f"shell exponent in n-1/2: {late_shifted:.3f} (8 to 11)")
print(f"projected shell exponent in n: {late_p:.3f} (8 to 11)")
print(f"B = shell cost*(n-1/2)^4 at n=11: {B:.4f} E_h = {B*EV:.3f} eV")
print("X: cc-pVXZ correlation energy, its error, kinetic shell tail n>X, partly extrapolated (mE_h)")
for X in (2, 3, 4, 5):
    print(f"  {X}  {1e3*found[X]:.3f}  {1e3*error[X]:.3f}  {1e3*tail[X]:.3f}")
print(f"exponent of basis error, X=3 to 5: {basis_exp:.3f}")
print(f"error after X^-3 extrapolation from X=4,5: {1e3*extrap:.3f} mE_h")
print("every check passed")
```

Output:

```
Hylleraas terms: 70; energy = -2.9037238 E_h
Hartree-Fock energy = -2.861679 E_h
correlation energy = -42.044 mE_h = -1.1441 eV
energy rebuilt from natural orbitals, l<=10 = -2.90368 E_h
cusp slope, weighted mean = 0.4886 per bohr (exact 1/2)
c(1s) = 0.99599; c(2s) = -0.06148; c(2p) = -0.03563
largest other positive coefficient of this trial function = 2.3e-05
attraction/kinetic ratio: 4s 0.329, 8s 0.092
step of |c|^(-1/4) per n, s orbitals 8-14: 1.4398
  semiclassical value: 1.4172
l=10 partial-wave cost, first sixteen orbitals: 6.053 microE_h
  semiclassical value, all orbitals: 6.108 microE_h
exponential model: l/n, lambda/(b n), energy prefactor / (l<<n value)
  0.1  3.0306  1.224
  0.3  2.8818  1.529
  0.5  2.7919  1.606
  0.7  2.7420  1.461
  0.9  2.7207  1.155
  limit l=n: 2.7183  0.968; maximum 1.610
cost per orbital of this trial function times n^6 in E_h, for l = 0,1,2,...
  n=3: 0.796 0.438 0.243
  n=5: 0.385 0.333 0.307 0.259 0.184
  n=7: 0.285 0.267 0.296 0.272 0.253 0.214 0.169
  n=10: 0.224 0.267 0.250 0.261 0.262 0.255 0.239 0.217 0.189 0.159
largest/smallest cost over l at n=10: 1.676
exponent of s-orbital cost, n=8 to 14: 6.447
shell n: kinetic omission cost, projected contribution size (mE_h)
   2  48.70261  34.49686
   3  4.55672  4.99884
   4  1.13823  1.41377
   5  0.40875  0.53920
   6  0.18477  0.25175
   7  0.09600  0.13305
   8  0.05480  0.07691
   9  0.03369  0.04765
  10  0.02187  0.03112
  11  0.01482  0.02118
shell exponent in n: 4.720 (3 to 5), 4.107 (8 to 11)
shell exponent in n-1/2: 3.887 (8 to 11)
projected shell exponent in n: 4.049 (8 to 11)
B = shell cost*(n-1/2)^4 at n=11: 0.1801 E_h = 4.901 eV
X: cc-pVXZ correlation energy, its error, kinetic shell tail n>X, partly extrapolated (mE_h)
  2  -32.434  9.610  6.555
  3  -39.079  2.966  1.998
  4  -40.897  1.148  0.860
  5  -41.527  0.517  0.451
exponent of basis error, X=3 to 5: 3.418
error after X^-3 extrapolation from X=4,5: -0.144 mE_h
every check passed
```
